# How interface states raise the subthreshold swing of a MOSFET

## Problem

A long n-channel MOSFET is made on uniformly doped p-type silicon with a silicon dioxide gate insulator 5 nm thick. Its silicon–oxide interface carries electron states with the constant density $10^{12}\ \mathrm{cm^{-2}\,eV^{-1}}$ throughout the band gap. The subthreshold swing is the gate-voltage change per decade of drain current,

$$S=\frac{dV_G}{d\log_{10}I_D}=\ln(10)\,\frac{dV_G}{d\ln I_D}.$$

The drain voltage is fixed and much smaller than $kT/q$, the mobility is constant and unaffected by the interface states, and the gate is swept slowly enough for these states to stay in equilibrium with the silicon. Gate depletion, gate leakage and fixed oxide charge are neglected. The electrons are treated classically, without quantization of their motion perpendicular to the interface.

Take $T=300$ K, relative permittivities 3.9 for the oxide and 11.7 for silicon, acceptor density $N_A=10^{23}\ \mathrm{m^{-3}}$, intrinsic density $n_i=10^{16}\ \mathrm{m^{-3}}$, and a gap $E_g=1.12$ eV with the intrinsic level at its middle.

1. Find the capacitance per area that represents the interface states.
2. Relate a change of gate voltage to a change of surface potential.
3. Find how the drain current depends on the surface potential in weak inversion.
4. By how much do the interface states raise the swing at a given current? Evaluate the result in the middle of weak inversion.
5. Does the answer depend on whether the states are donors or acceptors, or on the doping?

## Solution

Let $q>0$ be the elementary charge, $V_T=kT/q$, and $\psi$ the potential at the silicon surface relative to the neutral bulk. A positive $\psi$ bends the bands downward. All charges and capacitances are per unit area.

### 1. Capacitance of the interface states

In the bulk the Fermi level lies $q\phi_B$ below the intrinsic level, where $\phi_B=V_T\ln(N_A/n_i)$. At the surface the bands are lower by $q\psi$. Measured from midgap at the surface, the Fermi level is therefore

$$E_F=q(\psi-\phi_B).$$

Let $D_{it}$ be the density of states per area and per joule. The number of filled states is

$$N=D_{it}\int_{-E_g/2}^{E_g/2} f(E)\,dE,\qquad f(E)=\frac{1}{1+e^{(E-E_F)/kT}}.$$

Because $f$ depends on $E-E_F$ alone, $\partial f/\partial E_F=-\partial f/\partial E$, and the integral can be done:

$$\frac{dN}{dE_F}=D_{it}\left[f(-E_g/2)-f(E_g/2)\right]\approx D_{it}.$$

The approximation requires the Fermi level to be many $kT$ from both band edges. The thermal width of $f$ has then dropped out, which is a consequence of the uniform density.

An acceptor state has charge $-q$ when filled and zero when empty. A donor state has zero charge when filled and $+q$ when empty. In both cases one more electron changes the charge by $-q$, so with $dE_F=q\,d\psi$ the trap charge $Q_{it}$ obeys

$$C_{it}\equiv-\frac{dQ_{it}}{d\psi}=q\,D_{it}\,q=q^2D_{it}.$$

One factor $q$ converts potential to energy, and the other converts electron number to charge.

### 2. Gate voltage and surface potential

Measure $V_G$ from the gate–silicon work-function difference. It is shared between silicon and oxide, $V_G=\psi+V_{ox}$. The silicon charge is negative, $Q_s=-|Q_s|$, and overall neutrality makes the gate charge $|Q_s|-Q_{it}$. With $C_{ox}=\varepsilon_{ox}/t_{ox}$,

$$V_G=\psi+\frac{|Q_s|-Q_{it}}{C_{ox}}.$$

To find $|Q_s|$, use Poisson's equation. In weak inversion the electrons contribute little to the space charge, so at local potential $\varphi$ the charge density is $-qN_A(1-e^{-\varphi/V_T})$, where the exponential is the remaining hole density. Then

$$\frac{d^2\varphi}{dx^2}=\frac{qN_A}{\varepsilon_s}\left(1-e^{-\varphi/V_T}\right).$$

Multiply by $d\varphi/dx$ and integrate from the bulk, where potential and field vanish, to the surface, where the field has magnitude $F_s$:

$$\frac{F_s^2}{2}=\frac{qN_A}{\varepsilon_s}\left(\psi-V_T+V_Te^{-\psi/V_T}\right)\approx\frac{qN_A}{\varepsilon_s}\,u,\qquad u=\psi-V_T.$$

The exponential is negligible when $\psi\gg V_T$. Gauss's law now gives

$$|Q_s|=\varepsilon_sF_s=\sqrt{2q\varepsilon_sN_Au},\qquad C_d\equiv\frac{d|Q_s|}{d\psi}=\sqrt{\frac{q\varepsilon_sN_A}{2u}}.$$

Differentiating the gate voltage with respect to $\psi$ gives

$$\frac{dV_G}{d\psi}=1+\frac{C_d+C_{it}}{C_{ox}}.$$

The depletion layer and the interface states both demand extra gate charge when $\psi$ rises, so their capacitances add.

### 3. Current and surface potential

Let $V$ be the electron quasi-Fermi potential along the channel, $W$ and $L$ the channel width and length, and $Q_n$ the magnitude of the electron sheet charge. Drift and diffusion together give $I_D=\mu WQ_n\,dV/dx$. Integration along the channel yields

$$I_D=\mu\frac{W}{L}\int_0^{V_D}Q_n\,dV\approx\mu\frac{W}{L}Q_nV_D,$$

because $Q_n$ hardly changes when $V_D\ll V_T$. Thus $I_D\propto Q_n$ at fixed drain voltage.

The electron density is $n=(n_i^2/N_A)e^{\varphi/V_T}$. Changing the variable from depth to potential, with $F(\varphi)$ the local field magnitude,

$$Q_n=q\int n\,dx=q\frac{n_i^2}{N_A}\int^{\psi}\frac{e^{\varphi/V_T}}{F(\varphi)}\,d\varphi\approx q\frac{n_i^2}{N_A}\,\frac{V_Te^{\psi/V_T}}{F_s}.$$

The exponential confines the electrons to the last few $V_T$ of potential below $\psi$, where the field is close to $F_s$. Since $F_s\propto\sqrt u$,

$$\ln Q_n=\text{constant}+\frac{\psi}{V_T}-\frac12\ln u,\qquad
\frac{d\ln Q_n}{d\psi}=\frac1{V_T}-\frac1{2u}.$$

The second term arises because a stronger surface field squeezes the electrons into a thinner layer.

### 4. The increase of the swing

Dividing the two slopes gives

$$S=\ln(10)\,\frac{dV_G/d\psi}{d\ln Q_n/d\psi}
=\kappa\ln(10)\,V_T\left(1+\frac{C_d+C_{it}}{C_{ox}}\right),\qquad
\kappa=\frac{1}{1-V_T/(2u)}.$$

The usual swing formula sets $\kappa=1$.

The comparison is made at equal current. The interface charge lies outside the silicon, so $Q_n$ is fixed by $\psi$ alone. Equal current therefore means equal $\psi$, hence equal $C_d$ and equal $\kappa$. Subtracting the swing without interface states leaves

$$\Delta S=\kappa\ln(10)\,V_T\frac{C_{it}}{C_{ox}}
=\kappa\ln(10)\,\frac{kT\,q\,D_{it}\,t_{ox}}{\varepsilon_{ox}}.$$

**Numbers.** One $\mathrm{cm^{-2}}$ is $10^4\ \mathrm{m^{-2}}$, and one eV is $1.6022\times10^{-19}$ J, so

$$D_{it}=\frac{10^{12}\times10^4}{1.6022\times10^{-19}}=6.2415\times10^{34}\ \mathrm{m^{-2}\,J^{-1}}.$$

The two capacitances in $\Delta S$ are

$$C_{it}=(1.6022\times10^{-19})^2(6.2415\times10^{34})=1.602\times10^{-3}\ \mathrm{F/m^2},$$

$$C_{ox}=\frac{3.9\,\varepsilon_0}{5\times10^{-9}\ \mathrm m}=6.906\times10^{-3}\ \mathrm{F/m^2}.$$

Their ratio is 0.2320. At 300 K, $\ln(10)V_T=59.53$ mV per decade. With $\kappa=1$,

$$\Delta S=59.53\times0.2320=13.81\ \text{mV per decade}.$$

For the correction, take the middle of weak inversion, $\psi=1.5\phi_B$. Here $\phi_B=0.4167$ V, $\psi=0.6250$ V and $u=0.5992$ V, so $\kappa=1.022$ and $\Delta S=14.11$ mV per decade. Either way,

$$\boxed{\Delta S\approx14\ \text{mV per decade}.}$$

This is an addition to the swing, not the whole of it. The depletion capacitance is $C_d=1.177\times10^{-3}\ \mathrm{F/m^2}$, or $0.1704\,C_{ox}$. The usual formula then gives 69.67 mV per decade without the states and 83.48 with them.

**Validity at this point.** The surface Fermi level is $0.6250-0.4167=0.208$ eV above midgap. It is $0.560-0.208=0.352$ eV below the conduction band, about 14 $kT$, so the band-edge terms in part 1 are negligible. The ratio of surface electron density to doping is $e^{(\psi-2\phi_B)/V_T}\approx3\times10^{-4}$, which justifies leaving electrons out of the space charge.

**A full decade.** A direct calculation integrates the trap occupation and the electron density numerically, without using the swing formula. Across one decade of current centred on this point, $\psi$ rises from 0.5946 to 0.6555 V, a change of 60.9 mV. The states require an additional gate voltage of $0.2320\times60.9=14.1$ mV over that interval. The directly calculated swings are 71.29 and 85.42 mV per decade, and their difference is 14.13.

### 5. Trap type and doping

**Trap type.** Changing states from acceptors to donors adds a constant positive charge to $Q_{it}$. This moves the current curve along the voltage axis without changing its slope.

If all states are acceptors, those from the valence-band edge up to $E_F$ carry negative charge. At the chosen current they raise the required gate voltage by

$$\frac{C_{it}}{C_{ox}}\left(\frac{E_g}{2q}+\psi-\phi_B\right)=0.2320\,(0.560+0.208)\ \mathrm V=0.178\ \mathrm V.$$

If the states below midgap are donors and those above are acceptors, the filled donors are neutral. The charge then comes from the acceptors between midgap and $E_F$, and the shift is $0.2320\times0.208=0.048$ V. The increase of the swing is the same in both cases. A voltage shift at one current is thus a different quantity from $\Delta S$, and it needs knowledge of the trap type.

**Doping.** The depletion capacitance cancels from $\Delta S$. Doping remains through $\kappa$, since it changes the value of $u$ at mid-weak inversion. Direct calculation gives:

| $N_A$ (m⁻³) | Swing without states (mV/decade) | Increase (mV/decade) |
|---|---:|---:|
| $10^{22}$ | 64.75 | 14.19 |
| $10^{23}$ | 71.29 | 14.13 |
| $10^{24}$ | 91.25 | 14.09 |

In this classical model the swing without states changes by more than 26 mV per decade, while the increase changes by 0.1. So small a trend should not be read as a property of real devices, because the neglected quantization has a larger effect on $\kappa$ at high doping.

This matters when $D_{it}$ is inferred from a swing. Within the usual formula, the excess over 59.53 mV per decade measures $C_d+C_{it}$. Assigning all of it to interface states would add a false density $C_d/q^2$. In the main example this is $1.177/1.602=0.73$ of the true density. The depletion part must be known and subtracted.

The factor $\kappa$ matters here too, because it multiplies the whole swing. Putting the directly calculated 85.42 mV per decade into the usual formula and subtracting $C_d$ still gives a density about 14% too high. Dividing the swing by $\kappa=1.022$ first removes nearly all of this error within the classical model. For a measured swing this factor is only a partial correction, because quantization of the electron layer raises $\kappa$ further.

### Limits of the result

If the sweep is too fast for any state to change its occupation, $Q_{it}$ is constant during the sweep. Then $C_{it}=0$ and $\Delta S=0$, although the frozen charge can still shift the curve. If some states stay in equilibrium and all the others stay frozen throughout the sweep, only the first group contributes to $C_{it}$, and the increase lies between zero and the value found here. This range does not cover states that lag behind and catch up later in the sweep.

If the density varies with energy, differentiating the occupation integral gives

$$\frac{dN}{dE_F}=\int D_{it}(E)\left(-\frac{\partial f}{\partial E}\right)dE.$$

The weight is a peak a few $kT$ wide around $E_F$. For a density that varies slowly on that scale, the swing therefore senses $D_{it}$ near the surface Fermi level, and $\Delta S$ changes along the current curve. Near strong inversion the electron charge enters the space charge, and the expressions for $C_d$ and $\kappa$ no longer hold.

The classical electron layer is also an approximation. At the main operating point its thickness is about $V_T/F_s\approx2$ nm, thin enough for the electron energies to be quantized. These energies rise with the surface field, so the current grows somewhat more slowly with $\psi$ than found here, and $\kappa$ is somewhat larger. The effect is stronger at higher doping, where the surface field is larger.

The values quoted from direct calculation are listed in the numerical output below.

## Computed values

```
Temperature: 300 K
Oxide thickness: 5.0 nm
Relative permittivity, oxide: 3.9
Relative permittivity, silicon: 11.7
Acceptor density: 1.0e+23 m^-3
Intrinsic density: 1.0e+16 m^-3
Band gap: 1.12 eV
Elementary charge: 1.6022e-19 C
Interface-state density: 1.0e+12 cm^-2 eV^-1
Interface-state density, SI: 6.2415e+34 m^-2 J^-1
Thermal voltage kT/q: 25.852 mV
Bulk potential phi_B: 0.4167 V
Surface potential psi: 0.6250 V
u = psi - kT/q: 0.5992 V
Oxide capacitance C_ox: 6.9063e-03 F/m^2
Trap capacitance C_it: 1.6022e-03 F/m^2
Depletion capacitance C_d: 1.1769e-03 F/m^2
Ratio C_it/C_ox: 0.2320
Ratio C_d/C_ox: 0.1704
Ideal swing ln(10)kT/q: 59.53 mV/decade
Usual formula, no traps: 69.67 mV/decade
Usual formula, with traps: 83.48 mV/decade
Usual formula, increase: 13.81 mV/decade
Correction factor 1/(1-kT/(2qu)): 1.0220
Corrected increase: 14.11 mV/decade
Lower end of current decade, psi: 0.5946 V
Upper end of current decade, psi: 0.6555 V
Direct swing, no traps: 71.29 mV/decade
Direct swing, with traps: 85.42 mV/decade
Direct increase: 14.13 mV/decade
Gate shift at fixed current, all acceptors: 178.2 mV
Gate shift, donors below and acceptors above midgap: 48.3 mV
N_A = 1e+22 m^-3: direct swing without traps 64.75, increase 14.19 mV/decade
N_A = 1e+24 m^-3: direct swing without traps 91.25, increase 14.09 mV/decade
```
